**Ionization of a tin-oxo dication in vacuum and in a film**

The program evaluates the shift $S$ of a cage orbital's ionization energy from a neutral-bond reference $I_0$. The cage has charge $Q$ on a shell of radius $b$, inside a cavity of radius $a$; its anions lie at distance $R$, and the exterior has static and optical permittivities $\epsilon_s$ and $\epsilon_f$. It asserts that the shift formulas agree with direct minimization and integration of a two-polarization energy, and that the multipole reaction potential agrees with a numerical surface-charge solution. Hartree–Fock calculations on small stannyl-oxonium models assert that the ionization energy rises along the charge series and falls when point anions are added. For the example, the shift is 5.76 eV for the bare cage, 0.42 eV with contact anions and medium, and 1.80 eV with separated anions and medium. The output also shows that the separate anion and medium reductions do not add. A hydroxide estimate of 5.20 eV, below the illustrative cage value of 10.28 eV, warns that the anion may ionize first; this estimate omits hydrogen bonding and charge transfer.

## Numerical check

```python
"""
Why a bare tin-oxo dication is harder to ionize than the same cage in a film.
Result under test, relative to a neutral-bond ionization energy I0:
  contact ions (b<R<a): S = k[Q/b - Q/R - (1-1/ef)/(2a)]
  separated ions (R>a): S = k[Q/b - (1-1/es)Q/a - Q/(es R) - (1-1/ef)/(2a)]
Q: cage charge; b: radius of charge and hole shell; a: cavity radius;
R: counterion distance; es, ef: static and optical permittivities outside;
k = e^2/(4 pi eps0), in eV nm. The cavity interior has permittivity one.
Slow polarization is fixed during ionization; fast polarization responds.
Quantum checks use small model ions, not the full butyltin-oxo cage.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_legendre
from pyscf import gto, scf, cc

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9


def film_shift(Q, b, a, R, es, ef):
    """Shift in eV for a hole spread over the shell; R=inf: no counterions."""
    hole_polarization = -(1 - 1 / ef) / (2 * a)
    if R < a:
        return k * (Q / b - Q / R + hole_polarization)
    return k * (Q / b - (1 - 1 / es) * Q / a - Q / (es * R)
                + hole_polarization)


def functional_shift(Q, b, a, R, es, ef):
    """Minimize polarization energy locally and integrate over all space."""
    chi_fast = (ef - 1) / (4 * np.pi)
    chi_slow = (es - ef) / (4 * np.pi)
    matrix = np.array([[4*np.pi + 1/chi_fast, 4*np.pi],
                       [4*np.pi, 4*np.pi + 1/chi_slow]])
    nodes, weights = np.polynomial.legendre.leggauss(12)
    edges = sorted([0.0, 1/a, 1/R, 1/b])
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        for node, weight in zip(nodes, weights):
            u = (high + low)/2 + (high - low)*node/2
            r = 1/u
            anion_charge = -Q if r > R else 0.0
            D0 = (Q + anion_charge)/r**2
            D1 = (Q + 1 + anion_charge)/r**2
            if r < a:
                change = (D1**2 - D0**2)/(8*np.pi)
            else:
                fast0, slow = np.linalg.solve(matrix, [D0, D0])
                fast1 = (D1 - 4*np.pi*slow)/(4*np.pi + 1/chi_fast)

                def density(D, fast):
                    return ((D - 4*np.pi*(fast + slow))**2/(8*np.pi)
                            + fast**2/(2*chi_fast) + slow**2/(2*chi_slow))

                change = density(D1, fast1) - density(D0, fast0)
            total += weight*(high - low)/2 * 4*np.pi*r**4*change
    return k * (total - 1/(2*b))


def reaction(r1, r2, cosine, a, eps):
    """Reaction potential between two unit charges inside the cavity, 1/nm."""
    ell = np.arange(100)
    factor = (ell + 1)*(eps - 1)/(ell + eps*(ell + 1))
    return -np.sum(factor*(r1*r2/a**2)**ell/a*eval_legendre(ell, cosine))


# Rough sizes and permittivities for a butyltin-oxo cage in a film.
Q, b, a = 2.0, 0.50, 0.80
R_contact, R_separate = 0.60, 1.00
es, ef = 4.0, 2.5

for trial in [(Q, b, a, R_contact, es, ef),
              (Q, b, a, R_separate, es, ef),
              (1.0, 0.35, 0.70, 1.30, 6.0, 2.0)]:
    assert np.isclose(functional_shift(*trial), film_shift(*trial), atol=1e-9)

# Solve for the polarization charge on a discretized spherical boundary.
count = 1400
index = np.arange(count)
z = 1 - 2*(index + 0.5)/count
angle = index*np.pi*(3 - np.sqrt(5))
normal = np.column_stack([np.sqrt(1-z*z)*np.cos(angle),
                          np.sqrt(1-z*z)*np.sin(angle), z])
surface = a*normal
area = 4*np.pi*a*a/count
distance = np.sqrt(np.maximum(0, 2*a*a - 2*surface @ surface.T))
np.fill_diagonal(distance, 1.0)
kernel = (a - normal @ surface.T)/distance**3*area
np.fill_diagonal(kernel, 0.0)
np.fill_diagonal(kernel, 2*np.pi - kernel.sum(axis=0))


def surface_potential(source, target, eps, source_charge):
    separation = surface - source
    field = source_charge*np.sum(normal*separation, axis=1)
    field /= np.linalg.norm(separation, axis=1)**3
    response = (eps - 1)/(2*np.pi*(eps + 1))
    sigma = np.linalg.solve(np.eye(count) + response*kernel, -response*field)
    return np.sum(sigma*area/np.linalg.norm(surface-target, axis=1))


hole = b*np.array([np.sqrt(0.5), 0.0, np.sqrt(0.5)])
ion = np.array([0.0, 0.0, R_contact])
numerical_self = surface_potential(hole, hole, ef, 1.0)
numerical_cross = surface_potential(ion, hole, es, 1.0)
assert np.isclose(numerical_self, reaction(b, b, 1, a, ef), rtol=0.02)
assert np.isclose(numerical_cross,
                  reaction(b, R_contact, np.sqrt(0.5), a, es), rtol=0.02)
outside = np.array([0.0, 0.0, R_separate])
outside_potential = 1/(es*R_separate) + surface_potential(
    outside, np.zeros(3), es, 1/es)
assert np.isclose(outside_potential, 1/(es*R_separate), rtol=0.02)


def localized_shift(theta):
    cosine = np.cos(theta)
    potential = Q/b - (1-1/es)*Q/a
    for sign in (-1, 1):
        d = np.sqrt(b*b + R_contact**2 - 2*b*R_contact*sign*cosine)
        potential -= 1/d + reaction(b, R_contact, sign*cosine, a, es)
    return k*(potential + reaction(b, b, 1, a, ef)/2)


# Quantum models: coordinates in angstrom, basis on Sn includes its ECP.
def make_molecule(atoms, charge, spin=0):
    return gto.M(atom=atoms, unit="Angstrom", charge=charge, spin=spin,
                 basis={"Sn": "lanl2dz", "default": "6-31g"},
                 ecp={"Sn": "lanl2dz"}, verbose=0)


def stannyl_atoms(number):
    directions = np.array([[1, 1, 1], [1, -1, -1],
                           [-1, 1, -1], [-1, -1, 1]])/np.sqrt(3)
    atoms = [("O", (0.0, 0.0, 0.0))]
    for direction in directions[:number]:
        tin = 2.10*direction
        atoms.append(("Sn", tuple(tin)))
        for axis in range(3):
            bond = direction.copy()
            bond[axis] *= -1
            atoms.append(("H", tuple(tin + 1.70*bond)))
    return atoms


def run_rhf(molecule, ion_distance=None):
    mf = scf.RHF(molecule)
    if ion_distance is not None:
        core = mf.get_hcore()
        for sign in (-1, 1):
            with molecule.with_rinv_origin(
                    (0.0, 0.0, sign*ion_distance/bohr_nm)):
                core = core + molecule.intor("int1e_rinv")
        mf.get_hcore = lambda *args: core
    mf.max_cycle = 150
    mf.kernel()
    assert mf.converged
    return mf


def frozen_ip(mf):
    return -mf.mo_energy[mf.mo_occ > 0].max()*hartree_ev


def relaxed_ip(atoms, charge, mf):
    ionized = make_molecule(atoms, charge + 1, 1)
    solver = scf.UHF(ionized).newton()
    solver.max_cycle = 100
    occupation = np.zeros((2, len(mf.mo_energy)))
    occupation[0, :ionized.nelec[0]] = 1
    occupation[1, :ionized.nelec[1]] = 1
    solver.kernel(np.array([mf.mo_coeff, mf.mo_coeff]), occupation)
    assert solver.converged
    return (solver.e_tot - mf.e_tot)*hartree_ev


model_ips = []
for number in (2, 3, 4):
    atoms = stannyl_atoms(number)
    molecule = make_molecule(atoms, number-2)
    bare = run_rhf(molecule)
    model_ips.append(frozen_ip(bare))
assert np.all(np.diff(model_ips) > 2.0)
dication_relaxed = relaxed_ip(atoms, 2, bare)
assert dication_relaxed < model_ips[-1]

near = run_rhf(molecule, 0.45)
far = run_rhf(molecule, 0.80)
near_ip, far_ip = frozen_ip(near), frozen_ip(far)
occupied = bare.mo_occ > 0
mean_shift = -np.mean(far.mo_energy[occupied][1:]
                      - bare.mo_energy[occupied][1:])*hartree_ev
expected_far = -2*k/0.80
assert np.isclose(mean_shift, expected_far, rtol=0.02)
assert np.isclose(far_ip-model_ips[-1], expected_far, rtol=0.15)
assert model_ips[-1]-near_ip > 0.5*(model_ips[-1]-model_ips[0])

methyl = [("Sn", (0.0, 0.0, 0.0)), ("C", (0.0, 0.0, 2.14))]
for j in range(3):
    for length, height, offset in [(1.70, -1.70/3, 0.0),
                                   (1.09, 2.14+1.09/3, np.pi/3)]:
        phi = 2*np.pi*j/3 + offset
        radius = length*np.sqrt(8)/3
        methyl.append(("H", (radius*np.cos(phi), radius*np.sin(phi), height)))
reference = run_rhf(make_molecule(methyl, 0))
reference_ip = relaxed_ip(methyl, 0, reference)
assert reference_ip < frozen_ip(reference)

# Hydroxide electron detachment at one fixed bond length.
oh_energies = []
for charge, spin in [(-1, 0), (0, 1)]:
    oh = gto.M(atom="O 0 0 0; H 0 0 0.97", charge=charge, spin=spin,
               basis="aug-cc-pvdz", verbose=0)
    mean_field = scf.RHF(oh) if spin == 0 else scf.UHF(oh)
    mean_field.kernel()
    assert mean_field.converged
    correlated = cc.CCSD(mean_field)
    correlated.kernel()
    assert correlated.converged
    oh_energies.append(correlated.e_tot + correlated.ccsd_t())
hydroxide_free = (oh_energies[1]-oh_energies[0])*hartree_ev
anion_potential = Q/R_contact - 1/(2*R_contact) - Q*(1-1/es)/a
anion_potential -= reaction(R_contact, R_contact, 1, a, es)
anion_potential -= reaction(R_contact, R_contact, -1, a, es)
anion_potential += reaction(R_contact, R_contact, 1, a, ef)/2
hydroxide_film = hydroxide_free + k*anion_potential

# Twelve neutral neighbours with independently random ion axes.
# Dividing by es is a uniform-screening estimate. In the cavity model their
# leading quadrupole is reduced only by (2+3*es)/5 = 2.8, which gives a
# root-mean-square shift of about 0.14 eV at the cage centre.
neighbours = []
for first, second in [(0, 1), (0, 2), (1, 2)]:
    for sign1 in (-1, 1):
        for sign2 in (-1, 1):
            vector = np.zeros(3)
            vector[first], vector[second] = sign1, sign2
            neighbours.append(2*a*vector/np.sqrt(2))
neighbours = np.array(neighbours)
rng = np.random.default_rng(14)
axes = rng.normal(size=(10000, 12, 3))
axes /= np.linalg.norm(axes, axis=2)[:, :, None]
potentials = np.full(10000, 12*Q/(2*a))
for sign in (-1, 1):
    positions = neighbours + sign*R_contact*axes
    potentials -= np.sum(1/np.linalg.norm(positions, axis=2), axis=1)
potentials *= k/es
assert abs(potentials.mean()) < 5*potentials.std()/np.sqrt(len(potentials))

depth = 1.0
surface_shift = k*(ef-1)/(4*ef*(ef+1)*depth)
image_integral = quad(lambda s: depth*s/(s*s+depth*depth)**2, 0, np.inf)[0]
surface_numeric = k*(ef-1)/(2*ef*(ef+1))*image_integral
assert np.isclose(surface_shift, surface_numeric, rtol=1e-8)

bare_shift = k*Q/b
medium_only = film_shift(Q, b, a, np.inf, es, ef)
contact = film_shift(Q, b, a, R_contact, es, ef)
separate = film_shift(Q, b, a, R_separate, es, ef)
assert 0 < contact < bare_shift and 0 < separate < bare_shift


def show(label, value, unit="eV"):
    print(f"{label}: {value:.3f} {unit}")


show("Cage charge", Q, "e")
show("Charge-shell radius", b, "nm")
show("Cavity radius", a, "nm")
show("Contact-ion distance", R_contact, "nm")
show("Separated-ion distance", R_separate, "nm")
show("Static permittivity", es, "(relative)")
show("Optical permittivity", ef, "(relative)")
show("Coulomb constant k", k, "eV nm")
show("Bare-cage shift from I0", bare_shift)
show("Medium-only shift from I0", medium_only)
show("Contact ions only, shift from I0", k*(Q/b-Q/R_contact))
show("Separated ions only, shift from I0", k*(Q/b-Q/R_separate))
show("Contact ions and medium, shift from I0", contact)
show("Separated ions and medium, shift from I0", separate)
show("Contact reduction from bare", bare_shift-contact)
show("Contact reduction from bare", (bare_shift-contact)/hartree_ev, "Ha")
show("Separated reduction from bare", bare_shift-separate)
show("Averaged hole self-polarization", -k*(1-1/ef)/(2*a))
show("Localized hole self-polarization", k*reaction(b, b, 1, a, ef)/2)
show("Localized hole at 45 deg, shift from I0", localized_shift(np.pi/4))
show("Localized hole at 90 deg, shift from I0", localized_shift(np.pi/2))
show("Contact shift for b=0.45 nm", film_shift(Q, .45, a, R_contact, es, ef))
show("Contact shift for b=0.55 nm", film_shift(Q, .55, a, R_contact, es, ef))
show("O(SnH3)2 neutral, frozen-orbital IE", model_ips[0])
show("O(SnH3)3 cation, frozen-orbital IE", model_ips[1])
show("O(SnH3)4 dication, frozen-orbital IE", model_ips[2])
show("O(SnH3)4 dication, relaxed IE", dication_relaxed)
show("Dication IE with ions at 0.45 nm", near_ip)
show("Dication IE with ions at 0.80 nm", far_ip)
show("Mean valence IE shift, ions at 0.80 nm", mean_shift)
show("Point-charge shift, ions at 0.80 nm", expected_far)
show("Methylstannane relaxed IE, I0", reference_ip)
show("Illustrative bare-cage IE", reference_ip+bare_shift)
show("Illustrative contact-film cage IE", reference_ip+contact)
show("Free hydroxide detachment energy", hydroxide_free)
show("Contact-film hydroxide IE estimate", hydroxide_film)
show("Neighbour-orientation rms shift, screened by es", potentials.std())
show("Surface shift at 1.0 nm depth", surface_shift)
print("checks complete")
```

Printed output:

```
Cage charge: 2.000 e
Charge-shell radius: 0.500 nm
Cavity radius: 0.800 nm
Contact-ion distance: 0.600 nm
Separated-ion distance: 1.000 nm
Static permittivity: 4.000 (relative)
Optical permittivity: 2.500 (relative)
Coulomb constant k: 1.440 eV nm
Bare-cage shift from I0: 5.760 eV
Medium-only shift from I0: 2.520 eV
Contact ions only, shift from I0: 0.960 eV
Separated ions only, shift from I0: 2.880 eV
Contact ions and medium, shift from I0: 0.420 eV
Separated ions and medium, shift from I0: 1.800 eV
Contact reduction from bare: 5.340 eV
Contact reduction from bare: 0.196 Ha
Separated reduction from bare: 3.960 eV
Averaged hole self-polarization: -0.540 eV
Localized hole self-polarization: -0.821 eV
Localized hole at 45 deg, shift from I0: 0.263 eV
Localized hole at 90 deg, shift from I0: 1.032 eV
Contact shift for b=0.45 nm: 1.060 eV
Contact shift for b=0.55 nm: -0.104 eV
O(SnH3)2 neutral, frozen-orbital IE: 11.519 eV
O(SnH3)3 cation, frozen-orbital IE: 16.507 eV
O(SnH3)4 dication, frozen-orbital IE: 20.454 eV
O(SnH3)4 dication, relaxed IE: 19.675 eV
Dication IE with ions at 0.45 nm: 14.258 eV
Dication IE with ions at 0.80 nm: 16.833 eV
Mean valence IE shift, ions at 0.80 nm: -3.583 eV
Point-charge shift, ions at 0.80 nm: -3.600 eV
Methylstannane relaxed IE, I0: 9.856 eV
Illustrative bare-cage IE: 15.616 eV
Illustrative contact-film cage IE: 10.276 eV
Free hydroxide detachment energy: 1.631 eV
Contact-film hydroxide IE estimate: 5.197 eV
Neighbour-orientation rms shift, screened by es: 0.099 eV
Surface shift at 1.0 nm depth: 0.062 eV
checks complete
```
